\section*{Finding exciton mass and dead-layer thickness from thin-film absorption peaks}

\section*{Problem}

Excitons in four thin films move as whole particles between the two faces. Each film of thickness $L$ may have a dead layer of unknown thickness $d$ at each face, from which the exciton's centre of mass is excluded. Light arrives at normal incidence, with a wavelength in the film much longer than $L$. Three absorption peaks are read from each film. Their energies above 3200 meV, in meV, are

\begin{center}
\begin{tabular}{cccc}
$L$ (nm) & first & second & third\\
11 & 1.77 & 16.07 & 44.42\\
13 & 1.29 & 11.10 & 30.25\\
15 & 0.82 & 7.82 & 22.09\\
17 & 0.77 & 6.04 & 16.84
\end{tabular}
\end{center}

The data are synthetic: model energies plus independent Gaussian errors of standard deviation 0.1 meV. The thicknesses are exact. Find the relative strengths of the quantized levels, the translational mass $M$ and $d$.

\section*{A tempting solution}

A particle of mass $M$ in a hard-walled well of width $W=L-2d$ has energies
\begin{equation}
E_N=E_T+\frac{\pi^2\hbar^2N^2}{2MW^2},\qquad N=1,2,3,\ldots,
\label{levels}
\end{equation}
where $E_T$ is the bulk exciton energy. Three peaks are seen, so they are numbered $N=1,2,3$. A least-squares fit to all twelve energies, with common $E_T$, $M$ and $d$, gives $M=0.61\,m_0$ and $d=-0.002$ nm, where $m_0$ is the free-electron mass. The exciton seems light and the dead layer absent.

\section*{The fault}

The root-mean-square residual of this fit is 0.81 meV, eight times the peak error. A ratio of gaps shows why, since $E_T$, $M$ and $W$ all cancel from it. Labels 1, 2, 3 require
\[
\frac{E_3-E_2}{E_2-E_1}=\frac{9-4}{4-1}=\frac53 .
\]
The measured ratios of upper to lower gap are 1.98, 1.95, 2.04 and 2.05, in order of increasing $L$. Labels 1, 3, 5 would give $(25-9)/(9-1)=2$. For a ratio near 2, propagating the errors of the three peaks gives an uncertainty of $0.1\sqrt{1^2+3^2+2^2}$ meV divided by the lower gap. This is 0.03 for the thinnest film and 0.07 for the thickest, so $5/3$ is excluded and 2 is not.

The energy formula is sound. The fault is the assumption that every level absorbs light.

\section*{Which levels absorb}

Let $Z=(m_ez_e+m_hz_h)/M$ and $z=z_e-z_h$, with $M=m_e+m_h$. The chain rule gives $\partial_{z_e}=(m_e/M)\partial_Z+\partial_z$ and $\partial_{z_h}=(m_h/M)\partial_Z-\partial_z$. Therefore
\[
\frac{1}{m_e}\partial_{z_e}^2+\frac{1}{m_h}\partial_{z_h}^2
=\frac{m_e+m_h}{M^2}\partial_Z^2
+\Big(\frac2M-\frac2M\Big)\partial_Z\partial_z
+\Big(\frac1{m_e}+\frac1{m_h}\Big)\partial_z^2 .
\]
The cross term vanishes and the centre of mass moves with mass $M$. The attraction depends on relative position alone, so inside the film the state is a product $\psi(Z)\varphi(\mathbf r)$. Near a face both particles must fit inside, which spoils the product. When $W$ is much larger than the exciton and the centre-of-mass energy is well below the internal excitation energy, this is approximated by a hard wall for $Z$, displaced inward by $d$.

Measure $Z$ from the first displaced wall. The equation $\psi''=-K^2\psi$ with $\psi(0)=0$ gives $\psi\propto\sin KZ$, and $\psi(W)=0$ gives $K=N\pi/W$. Since $\int_0^W\sin^2(N\pi Z/W)\,dZ=W/2$,
\[
\psi_N(Z)=\sqrt{\frac2W}\,\sin\frac{N\pi Z}{W},
\]
with kinetic energy $\hbar^2K^2/2M$, which is Eq.~\eqref{levels}.

Light creates the electron and hole at the same point. The amplitude is therefore $\varphi(0)\int_0^W\psi_Ne^{ikZ}dZ$ times a factor common to all $N$, where $k$ is the light wavenumber in the film. Define
\[
F_N=\frac1W\left|\int_0^W\psi_N(Z)e^{ikZ}dZ\right|^2 .
\]
The $\psi_N$ form a complete set, so $\sum_NF_N=W^{-1}\int_0^W|e^{ikZ}|^2dZ=1$. Thus $F_N$ is the fraction of the ground-exciton oscillator strength carried by level $N$. It sets the area of the absorption line only when the line is broadened much more by scattering than by radiation, a condition examined in the last section.

For long wavelengths set $k=0$:
\[
\int_0^W\psi_N\,dZ
=\sqrt{\frac2W}\,\frac{W}{N\pi}\big[1-\cos N\pi\big]
=\frac{\sqrt{2W}}{N\pi}\big[1-(-1)^N\big].
\]
The bracket is 2 for odd $N$ and 0 for even $N$. Squaring and dividing by $W$ gives
\begin{equation}
F_N=\begin{cases}\dfrac{8}{\pi^2N^2}, & N\text{ odd},\\[2mm] 0, & N\text{ even}.\end{cases}
\label{strength}
\end{equation}
The halves of an even-$N$ envelope cancel. In an odd-$N$ envelope one half-wave remains unpaired, and its area falls as $1/N$. The first three bright levels carry 0.811, 0.090 and 0.032 of the strength. The peaks are $N=1,3,5$.

\subsection*{Finite wavelength}

Let $a=N\pi/W$ and $x=kW$. Writing the sine as exponentials and using $e^{\pm iaW}=(-1)^N$,
\begin{align*}
\int_0^W\sin(aZ)e^{ikZ}dZ
&=-\frac{(-1)^Ne^{ix}-1}{2}\left[\frac1{k+a}-\frac1{k-a}\right]\\
&=\frac{a\,[1-(-1)^Ne^{ix}]}{a^2-k^2}.
\end{align*}
Since $|1-(-1)^Ne^{ix}|^2=2[1-(-1)^N\cos x]$, multiplication by $2/W$ from the normalization and $1/W$ from the definition gives
\[
F_N=\frac{4\pi^2N^2[1-(-1)^N\cos x]}{(N^2\pi^2-x^2)^2}.
\]
For even $N$ and small $x$, $1-\cos x\simeq x^2/2$ and $F_N\simeq2x^2/(\pi^2N^2)$. At small but nonzero $x$ the even levels are therefore weak, not strictly dark.

\section*{Mass and dead layer}

One film cannot supply both unknowns, because Eq.~\eqref{levels} contains them only through $M(L-2d)^2$. Several thicknesses separate them.

For each film, fit a straight line to energy against $N^2=1,9,25$. The mean of $N^2$ is $35/3$, and the deviations from it are $-32/3$, $-8/3$ and $40/3$. The least-squares slope is
\[
s=\frac{(-32E_1-8E_3+40E_5)/3}{(32^2+8^2+40^2)/9}
=\frac{5E_5-E_3-4E_1}{112}.
\]
For $L=11$ nm, $s=(222.10-16.07-7.08)/112=1.776$ meV. With $M$ in units of $m_0$ and $C=\pi^2\hbar^2/(2m_0)=376.03$ meV\,nm$^2$, the model says $s=C/(MW^2)$, or
\begin{equation}
y\equiv\sqrt{C/s}=\sqrt M\,(L-2d).
\label{line}
\end{equation}
This is a straight line in $L$. Its slope is $\sqrt M$ and it reaches zero at $L=2d$.

\begin{center}
\begin{tabular}{ccc}
$L$ (nm) & $s$ (meV) & $y$ (nm)\\
11 & 1.776 & 14.55\\
13 & 1.205 & 17.66\\
15 & 0.887 & 20.59\\
17 & 0.670 & 23.68
\end{tabular}
\end{center}

The end points alone give $\sqrt M\simeq(23.68-14.55)/6=1.52$, hence $M\simeq2.3\,m_0$. For the full line the points need weights. All $s$ have the same error $\sigma_s$, and differentiating $y=\sqrt C\,s^{-1/2}$ gives $\sigma_y=\tfrac12\sqrt C\,s^{-3/2}\sigma_s\propto W^3$. Weighting by $1/\sigma_y^2$ gives $M=2.32\,m_0$ and $d=0.72$ nm.

This procedure lets each film have its own $E_T$. A joint least-squares fit with one $E_T$ uses the data more fully:
\[
M=(2.33\pm0.03)\,m_0=2.12\times10^{-30}\ \mathrm{kg},\qquad
d=(0.73\pm0.03)\ \mathrm{nm}.
\]
The errors are standard deviations from the curvature of the sum of squares at its minimum. The residual is now 0.08 meV, consistent with the peak error. The data were generated with $M=2.3\,m_0$ and $d=0.7$ nm, each about one standard deviation away. The errors of $M$ and $d$ have correlation 0.98: a larger mass in a narrower well leaves $MW^2$ nearly unchanged.

If $d=0$ is imposed on each film separately, the apparent mass is $C/(sL^2)=M(1-2d/L)^2$. It comes out as 1.75, 1.85, 1.88 and $1.94\,m_0$ with increasing $L$. This drift reveals the dead layer; it dies out as $L\to\infty$.

The zero dead layer of the tempting solution can now be traced. If energies $sN^2$ with $N=1,3,5$ are fitted against $1,4,9$, the best line has slope $(148/49)s$ and offset $-(17/7)s$. At fixed $W$ the larger slope makes the mass about three times too small. The offset should differ between films, but the joint fit allows one value. The slopes then compensate and vary too little with $L$, which pushes $d$ down. The well is then taken too wide, which lowers the fitted mass further.

\section*{How far the wall model holds}

A constant $d$ is an approximation. To see its cost, take an electron and hole on a line with hard walls for both, attraction $-1/\sqrt{z^2+1}$, and units in which $\hbar$ and the reduced mass are 1. With masses 1.278 and 4.600, $M=5.878$. The two-particle Hamiltonian was diagonalized numerically on a grid without separating coordinates, and $d$ was obtained from each level through Eq.~\eqref{levels}, with the free-pair energy as $E_T$.

The $N=1$ level gives $d=1.21$, 1.22 and 1.22 for $L=16$, 20 and 24, so a dead layer does form. At $L=16$, however, $d$ falls to 0.95 for $N=5$. The ratio $9F_3/F_1$, which Eq.~\eqref{strength} puts at 1, is 1.31, 1.19 and 1.13 for the three films, approaching the law as $L$ grows. Even levels stay dark at $k=0$ because reflecting both particles together is a symmetry, even for unequal masses.

Fitting $N=1,3,5$ from these films by Eq.~\eqref{line} gives $M=5.39$, which is 8\% low, and $d=0.62$, about half the $N=1$ value. The thinnest film has the largest $K$ and so the smallest $d$; $W$ then grows by less than $L$, which lowers both results. Using $N=1,3$ reduces the bias: $M=5.63$ and $d=0.94$. A fitted $d$ is thus more fragile than a fitted $M$.

\section*{Comparison with a real material}

The parameters of the example are close to those of the lowest exciton of CuCl, with rough typical values: radius 0.7 nm, binding energy 190 meV, $E_T=3.2$ eV and background permittivity 5.6. The small radius permits $W$ at least 13 times the radius while $kW$ is only 0.37 to 0.60. In the thickest film $F_2=0.018$, over half of $F_5$, so the $N=2$ line is not negligible there. It lies $3s=2.0$ meV above $N=1$.

The exciton also radiates. Near resonance take the permittivity as the background value times $1+\Delta/(E_T-E)$, with $\Delta=5.7$ meV the rough longitudinal-transverse splitting. Expand the polarization, divided by the background permittivity, as $\sum_Na_N\psi_N$. Then $(E_N-E)a_N=\Delta\int\psi_N\mathcal E\,dZ$, and the field obeys $\mathcal E''+k^2\mathcal E=-k^2\sum_Na_N\psi_N$. If the surroundings have the same background index, the outgoing solution adds to the level matrix
\[
-\frac{ik\Delta}{2}\iint\psi_N(Z)\psi_{N'}(Z')e^{ik|Z-Z'|}dZ\,dZ' .
\]
Minus twice the imaginary part of a diagonal element is the full width, $\Delta kWF_N$. Diagonalizing this matrix for ten levels gives $N=1$ widths of 1.7 to 2.7 meV and upward shifts of 0.08 to 0.25 meV. Noise-free peaks shifted in this way fit to $M=2.33\,m_0$ and $d=0.73$ nm, a bias as large as the statistical errors. In the thickest film the width exceeds the separation of $N=1$ and $N=2$, which the shifts reduce from 2.0 to 1.6 meV, so the narrow $N=2$ line (radiative width 0.06 meV) sits on the wing of $N=1$.

These widths limit how far $F_N$ describes a measured spectrum. For an isolated line with radiative full width $\Gamma_N$ and nonradiative full width $\gamma$, the absorbed fraction peaks at $2\Gamma_N\gamma/(\Gamma_N+\gamma)^2$ and has area $\pi\Gamma_N\gamma/(\Gamma_N+\gamma)$. The area is proportional to $F_N$ only for $\gamma\gg\Gamma_N$. For $\gamma=0.2$ meV the 17 nm film has peak absorptions of about 0.13, 0.42, 0.48, 0.13 and 0.45 for $N=1$ to 5: the even lines are plainly visible and $N=2$ is taller than $N=1$. In a clean CuCl film the peaks must therefore be labelled from their spacings, not by assuming that only odd levels appear.

Exact thickness is also a demanding assumption. Removing one layer of CuCl, roughly 0.31 nm, from the 11 nm film raises its $N=5$ line by 3.0 meV, thirty times the assumed peak error. An equal error $\delta$ in all quoted thicknesses leaves $M$ unchanged and moves $d$ by $\delta/2$, because only $L-2d$ enters. The highest line lies 44 meV above $E_T$, not far below the next exciton series at roughly 65 meV; mixing with that series, scattering by phonons, strain and index steps at the faces are left out. So is any departure of the exciton band from a parabola, although $K$ reaches 1.6 nm$^{-1}$. As an illustration, a cosine band of the same mass and period 0.31 nm lowers the $N=5$ line of the 11 nm film by 0.9 meV, and the parabolic fit then returns $d=0.63$ nm instead of 0.7 nm with a residual of only 0.06 meV.

Numbers in the example were calculated in double precision.
